**Half the polarisation potential as relaxation energy: neon 1s**

For a hole in spin orbital k, the Hartree-Fock relaxation energy R is half of ⟨k|V_p|k⟩, with an error that begins at third order in the hole perturbation. Here V_p = G[D], where G is the Coulomb-minus-exchange potential and D is the relaxed minus the frozen density matrix of the remaining electrons. The program solves the ground state and a series of hole states of neon in an s and p Gaussian basis. It asserts that the frozen ionisation energy equals minus the orbital energy, that R equals the integral of the polarisation potential over the hole strength, and that the closed formula for the remainder holds. It also asserts the cubic error law, using weak holes of both signs, and the contraction of the remaining electrons. The output gives 891.78 eV for the frozen ionisation energy, and 868.35 eV (unrestricted) or 868.62 eV (spin-restricted) for the relaxed one. The half rule gives 868.72 eV, and its relaxation energy of 23.06 eV falls 1.6 % short of the unrestricted 23.43 eV. Correlation and relativity are not included.

## Check in Python

```python
"""
Result under test: the Hartree-Fock relaxation energy R of a hole in spin
orbital k is half the expectation in k of the polarisation potential,
R = <k|G[D]|k>/2, with an error that begins at third order in the hole
perturbation.
G[P]: Coulomb minus exchange potential of density matrix P (linear in P).
D: density matrix of the relaxed N-1 electrons minus that of the frozen ones.
Hole strength lam: E_lam[P] = E[P] + (1-lam) Tr G[kk] P, with lam=0 the frozen
and lam=1 the fully relaxed hole state; v(lam) = <k|G[P_lam - P_frozen]|k>.
Exact relation: R = integral of v(lam) from 0 to 1.
Test case: neon 1s, nonrelativistic, even-tempered s and p Gaussian basis.
Arrays of density and Fock matrices have the spin (alpha, beta) as first index.
"""
import numpy as np
from scipy import constants
from pyscf import gto, scf

EV = constants.physical_constants["Hartree energy in eV"][0]

s_exponents = [0.15 * 2.3**j for j in range(17)]
p_exponents = [0.10 * 2.3**j for j in range(11)]
basis = {"Ne": [[0, [a, 1.0]] for a in s_exponents]
         + [[1, [a, 1.0]] for a in p_exponents]}
atom = gto.M(atom="Ne 0 0 0", basis=basis, verbose=0)
ion = gto.M(atom="Ne 0 0 0", basis=basis, charge=1, spin=1, verbose=0)

overlap = atom.intor("int1e_ovlp")
hcore = atom.intor("int1e_kin") + atom.intor("int1e_nuc")
r_squared = atom.intor("int1e_r2")
repulsion = atom.intor("int2e", aosym="s8")
s_val, s_vec = np.linalg.eigh(overlap)
s_half = (s_vec * np.sqrt(s_val)) @ s_vec.T
s_inv_half = (s_vec / np.sqrt(s_val)) @ s_vec.T


def coulomb_exchange(dm):
    vj, vk = scf.hf.dot_eri_dm(repulsion, dm, hermi=1)
    return vj[0] + vj[1], vk


def mean_field(dm):
    vj, vk = coulomb_exchange(dm)
    return vj - vk


def trace(a, b):
    return float(np.einsum("sij,sji->", a, b))


def energy(dm, field=0.0):
    one_body = np.array([hcore, hcore]) + field
    return trace(one_body, dm) + 0.5 * trace(mean_field(dm), dm)


def converge(start, field, first_alpha):
    """Stationary state; alpha levels below first_alpha are left empty."""
    dm = start.copy()
    focks, errors = [], []
    for _ in range(80):
        fock = s_inv_half @ (hcore + mean_field(dm) + field) @ s_inv_half
        dm_orth = s_half @ dm @ s_half
        error = fock @ dm_orth - dm_orth @ fock
        residual = np.abs(error).max()
        if residual < 1e-8:
            break
        focks = (focks + [fock])[-8:]
        errors = (errors + [error.ravel()])[-8:]
        e = np.array(errors)
        gram = e @ e.T
        gram /= np.abs(gram).max()
        weights = np.linalg.lstsq(gram, np.ones(len(e)), rcond=1e-14)[0]
        weights /= weights.sum()
        mixed = np.einsum("m,msij->sij", weights, np.array(focks))
        new = []
        for spin, first in enumerate((first_alpha, 0)):
            orbitals = s_inv_half @ np.linalg.eigh(mixed[spin])[1]
            occupied = orbitals[:, first:5]
            new.append(occupied @ occupied.T)
        dm = np.array(new)
    assert residual < 1e-6, residual
    return dm


# Ground state, with the library's solver as a check of the energy
library_ground = scf.RHF(atom)
library_ground.conv_tol = 1e-10
library_ground.kernel()
assert library_ground.converged
half_dm = library_ground.make_rdm1() / 2
ground = converge(np.array([half_dm, half_dm]), 0.0, 0)
e_ground = energy(ground)
assert abs(e_ground - library_ground.e_tot) < 1e-7
fock_ground = hcore + mean_field(ground)
levels, vectors = np.linalg.eigh(s_inv_half @ fock_ground[0] @ s_inv_half)
k = s_inv_half @ vectors[:, 0]
eps_k = levels[0]

# Frozen hole: total-energy difference against the orbital energy
hole = np.array([np.outer(k, k), np.zeros_like(hcore)])
frozen = ground - hole
e_frozen = energy(frozen)
frozen_ip = e_frozen - e_ground
assert abs(frozen_ip + eps_k) < 1e-6
assert abs(frozen_ip * EV - 891.8) < 0.1

# Hole states at several strengths
hole_field = mean_field(hole)


def hole_state(lam):
    field = (1 - lam) * hole_field
    dm = converge(frozen, field, 1)
    v = float(k @ mean_field(dm - frozen)[0] @ k)
    return dm, v, energy(frozen, field) - energy(dm, field)


strengths = [0.0, 0.25, 0.5, 0.75, 1.0]
states = [hole_state(lam) for lam in strengths]
v_values = np.array([state[1] for state in states])
relaxed = states[-1][0]
e_relaxed = energy(relaxed)
relaxation = e_frozen - e_relaxed
relaxed_ip = e_relaxed - e_ground
v_full = v_values[-1]

# The library's own energy and Fock operator confirm the ion state
library_ion = scf.UHF(ion)
swapped = relaxed[::-1].copy()
assert abs(library_ion.energy_tot(dm=swapped) - e_relaxed) < 1e-7
fock_library = library_ion.get_hcore() + library_ion.get_veff(ion, swapped)
f_orth = s_inv_half @ fock_library @ s_inv_half
d_orth = s_half @ swapped @ s_half
assert np.abs(f_orth @ d_orth - d_orth @ f_orth).max() < 1e-5

# Exact integral over hole strength against the total-energy difference
boole = np.array([7, 32, 12, 32, 7]) / 90
integral = float(boole @ v_values)
assert abs(v_values[0]) < 1e-6
assert abs(integral - relaxation) < 2e-5

# Exact remainder of the half rule
change = relaxed - frozen
fock_relaxed = hcore + mean_field(relaxed)
trace_ground = trace(fock_ground, change)
trace_relaxed = trace(fock_relaxed, change)
remainder = -0.5 * (trace_ground + trace_relaxed)
assert abs(0.5 * v_full + remainder - relaxation) < 1e-6
assert abs(0.5 * v_full - relaxation) < 0.1 * relaxation

# Weak hole: the error of the half rule is cubic, with coefficient -b/6
step = 0.1
_, v_plus, r_plus = hole_state(step)
_, v_minus, r_minus = hole_state(-step)
slope = (v_plus - v_minus) / (2 * step)
b = (v_plus + v_minus) / (2 * step**2)
error_plus = r_plus - 0.5 * step * v_plus
error_minus = r_minus + 0.5 * step * v_minus
cubic = (error_plus - error_minus) / (2 * step**3)
even_part = 0.5 * (error_plus + error_minus)
assert abs(cubic + b / 6) < 0.05 * abs(b / 6) + 1e-4
assert abs(even_part) < 1e-4

# Parts of the polarisation potential and contraction of the electrons
vj, vk = coulomb_exchange(change)
coulomb_part = float(k @ vj @ k)
exchange_part = -float(k @ vk[0] @ k)
is_s = np.array([label[2][-1] == "s" for label in atom.ao_labels(fmt=None)])
s_change = change * np.outer(is_s, is_s)
p_change = change * np.outer(~is_s, ~is_s)
s_part = float(k @ mean_field(s_change)[0] @ k)
p_part = float(k @ mean_field(p_change)[0] @ k)
assert abs(s_part + p_part - v_full) < 1e-6
r2_frozen = trace(np.array([r_squared] * 2), frozen)
r2_relaxed = trace(np.array([r_squared] * 2), relaxed)
assert r2_relaxed < r2_frozen and v_full > 0
k_overlap = overlap @ k
k_filling = float(k_overlap @ relaxed[0] @ k_overlap)

# Spin-restricted hole state: one electron in 1s, two in 2s and six in 2p
restricted = scf.ROHF(ion)
restricted.conv_tol = 1e-9
restricted.max_cycle = 100


def core_hole_occupation(mo_energy=None, mo_coeff=None):
    order = np.argsort(mo_energy)
    occupation = np.zeros(len(mo_energy))
    occupation[order[0]] = 1
    occupation[order[1:5]] = 2
    return occupation


restricted.get_occ = core_hole_occupation
restricted.kernel(dm0=frozen[::-1].copy())
assert restricted.converged
restricted_ip = restricted.e_tot - e_ground
assert abs(restricted_ip * EV - 868.6) < 0.1

print(f"s exponents: {len(s_exponents)}, p exponents: {len(p_exponents)}, "
      f"basis functions: {len(hcore)}")
print(f"hartree in eV: {EV:.6f}")
print(f"ground-state energy: {e_ground:.5f} hartree")
print(f"frozen hole-state energy: {e_frozen:.5f} hartree")
print(f"relaxed hole-state energy, unrestricted: {e_relaxed:.5f} hartree")
print(f"relaxed hole-state energy, restricted: {restricted.e_tot:.5f} hartree")
print(f"1s orbital energy: {eps_k:.5f} hartree")
print(f"frozen ionisation energy: {frozen_ip * EV:.2f} eV")
print(f"relaxed ionisation energy, unrestricted: {relaxed_ip * EV:.2f} eV")
print(f"relaxed ionisation energy, restricted: {restricted_ip * EV:.2f} eV")
print(f"relaxation energy R, unrestricted: {relaxation:.5f} hartree "
      f"= {relaxation * EV:.2f} eV")
print(f"relaxation energy, restricted: "
      f"{(frozen_ip - restricted_ip) * EV:.2f} eV")
print(f"<k|V_p|k>: {v_full:.5f} hartree = {v_full * EV:.2f} eV")
print(f"half of <k|V_p|k>: {v_full / 2:.5f} hartree "
      f"= {v_full / 2 * EV:.2f} eV")
print(f"ionisation energy from half rule: "
      f"{(frozen_ip - v_full / 2) * EV:.2f} eV")
print(f"R minus half of <k|V_p|k>: {(relaxation - v_full / 2) * EV:.3f} eV "
      f"= {100 * (relaxation - v_full / 2) / relaxation:.2f} % of R")
for lam, v in zip(strengths, v_values):
    print(f"v at hole strength {lam:.2f}: {abs(v) if abs(v) < 1e-6 else v:.5f}"
          " hartree")
print(f"integral of v over hole strength: {integral:.5f} hartree")
print(f"Tr F_0 D: {trace_ground:.5f} hartree")
print(f"Tr F' D: {trace_relaxed:.5f} hartree")
print(f"exact remainder -(Tr F_0 D + Tr F' D)/2: {remainder:.5f} hartree")
print(f"weak hole strength used: +/-{step:.2f}")
print(f"linear coefficient a of v: {slope:.5f} hartree")
print(f"quadratic coefficient b of v: {b:.5f} hartree")
print(f"predicted cubic error coefficient -b/6: {-b / 6:.5f} hartree")
print(f"cubic error coefficient from energies: {cubic:.5f} hartree")
print(f"Coulomb part of <k|V_p|k>: {coulomb_part * EV:.2f} eV")
print(f"exchange part of <k|V_p|k>: {exchange_part * EV:.2f} eV")
print(f"s-electron part of <k|V_p|k>: {s_part * EV:.2f} eV")
print(f"p-electron part of <k|V_p|k>: {p_part * EV:.2f} eV")
print(f"sum of <r^2>, nine frozen electrons: {r2_frozen:.4f} bohr^2")
print(f"sum of <r^2>, nine relaxed electrons: {r2_relaxed:.4f} bohr^2")
print(f"filling of original 1s hole orbital after relaxation: {k_filling:.2e}")
print("tests ok")
```

It prints:

```
s exponents: 17, p exponents: 11, basis functions: 50
hartree in eV: 27.211386
ground-state energy: -128.54687 hartree
frozen hole-state energy: -95.77446 hartree
relaxed hole-state energy, unrestricted: -96.63561 hartree
relaxed hole-state energy, restricted: -96.62552 hartree
1s orbital energy: -32.77241 hartree
frozen ionisation energy: 891.78 eV
relaxed ionisation energy, unrestricted: 868.35 eV
relaxed ionisation energy, restricted: 868.62 eV
relaxation energy R, unrestricted: 0.86115 hartree = 23.43 eV
relaxation energy, restricted: 23.16 eV
<k|V_p|k>: 1.69502 hartree = 46.12 eV
half of <k|V_p|k>: 0.84751 hartree = 23.06 eV
ionisation energy from half rule: 868.72 eV
R minus half of <k|V_p|k>: 0.371 eV = 1.58 % of R
v at hole strength 0.00: 0.00000 hartree
v at hole strength 0.25: 0.43934 hartree
v at hole strength 0.50: 0.86795 hartree
v at hole strength 0.75: 1.28637 hartree
v at hole strength 1.00: 1.69502 hartree
integral of v over hole strength: 0.86115 hartree
Tr F_0 D: 0.59333 hartree
Tr F' D: -0.62060 hartree
exact remainder -(Tr F_0 D + Tr F' D)/2: 0.01364 hartree
weak hole strength used: +/-0.10
linear coefficient a of v: 1.77978 hartree
quadratic coefficient b of v: -0.09134 hartree
predicted cubic error coefficient -b/6: 0.01522 hartree
cubic error coefficient from energies: 0.01523 hartree
Coulomb part of <k|V_p|k>: 48.46 eV
exchange part of <k|V_p|k>: -2.34 eV
s-electron part of <k|V_p|k>: 8.73 eV
p-electron part of <k|V_p|k>: 37.40 eV
sum of <r^2>, nine frozen electrons: 9.3384 bohr^2
sum of <r^2>, nine relaxed electrons: 6.5652 bohr^2
filling of original 1s hole orbital after relaxation: 1.87e-05
tests ok
```
